# Temperature and mass bias in cold Drude-oscillator dynamics: verification in Python

```python
"""
Result under test: a cold shell (Drude particle) of mass m and temperature T_D
has displacement error delta = d - d_min(u) relative to exact minimization, with
  <delta^2> = k T_D/K + small heat-leak and inertial terms,
  <d_min delta> = m k (T-T_D)/K * (<b>/M + <b^2>/mu), b = d(d_min)/du.
The second formula holds for light shells in a harmonic model, and approximately
in the anharmonic model when the shell is very cold. Anharmonicity adds a
mass-independent term, to leading order proportional to T_D, which does not
vanish at T_D = T.
u: Cl core minus Na coordinate; d: Cl shell minus core; K: shell curvature;
M: Cl ion mass; mu: Na-Cl reduced mass. Internal units are Hartree atomic units.
The model is transverse uniform motion along one cube axis in a one-formula-unit
NaCl cell. Motion along the other two axes, which would change the thermal
amplitudes and the relative noise substantially, is left out.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, solve_continuous_lyapunov
from scipy.special import erfc

pc = const.physical_constants
bohr = pc['Bohr radius'][0]
kB = const.k / pc['Hartree energy'][0]
ps = 1e-12 / pc['atomic unit of time'][0]
amu = const.atomic_mass / const.m_e
nm = 1e-9 / bohr
pm_per_bohr = bohr * 1e12

# Rough typical NaCl inputs and chosen shell and thermostat parameters
spacing_nm, range_nm = 0.282, 0.032
alpha_cl_A3, alpha_na_A3 = 3.0, 0.15
q = -3.0
T = 300.0
core_rate, shell_rate = 5.0, 20.0
a, rho = spacing_nm * nm, range_nm * nm
volume = 2 * a**3
lorentz = 4 * np.pi / (3 * volume)
alpha_cl = alpha_cl_A3 * (0.1 * nm)**3
k_spring = q**2 / alpha_cl
M_na, M_cl = 22.99 * amu, 35.45 * amu
mu = M_na * M_cl / (M_na + M_cl)
Gam, gam = core_rate / ps, shell_rate / ps
kT = kB * T


# Ewald potential of an fcc lattice of unit charges; length unit is a
cell = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
reciprocal = 2 * np.pi * np.linalg.inv(cell).T
integers = np.array(list(itertools.product(range(-4, 5), repeat=3)))
R_lat = integers @ cell
G_lat = integers[np.any(integers != 0, axis=1)] @ reciprocal


def lattice_potential(point, split=1.4, omit_origin=False):
    dist = np.linalg.norm(point - R_lat, axis=1)
    if omit_origin:
        dist = dist[dist > 1e-9]
    G2 = np.sum(G_lat**2, axis=1)
    value = np.sum(erfc(split * dist) / dist)
    value += 2 * np.pi * np.sum(np.exp(-G2 / (4 * split**2)) / G2
                               * np.cos(G_lat @ point))
    value -= np.pi / (2 * split**2)
    if omit_origin:
        value -= 2 * split / np.sqrt(np.pi)
    return value


octa = np.array([1.0, 0.0, 0.0])
madelung = lattice_potential(octa) - lattice_potential(np.zeros(3), omit_origin=True)
madelung_2 = (lattice_potential(octa, 1.7)
              - lattice_potential(np.zeros(3), 1.7, True))
assert abs(madelung - madelung_2) < 1e-9
step = np.array([0.01, 0.0, 0.0])
ewald_curv = 2 * (lattice_potential(octa + step) - lattice_potential(octa)) / 0.01**2
assert abs(ewald_curv / (lorentz * a**3) - 1) < 1e-3

# Repulsion amplitude at the equilibrium spacing, from zero lattice force
A0 = madelung * rho / (6 * a**2)


def W(s):
    return (2 * A0 * np.cosh(s / rho)
            + 4 * A0 * np.exp((a - np.sqrt(a*a + s*s)) / rho))


def W1(s):
    r = np.sqrt(a*a + s*s)
    return A0 / rho * (2 * np.sinh(s / rho) - 4 * s / r * np.exp((a-r) / rho))


def W2(s):
    r = np.sqrt(a*a + s*s)
    transverse = s*s / (rho*r)**2 - (1/r - s*s/r**3) / rho
    return (2 * A0 / rho**2 * np.cosh(s / rho)
            + 4 * A0 * np.exp((a-r) / rho) * transverse)


def energy(u, d):
    return W(u+d) + 0.5*k_spring*d*d - 0.5*lorentz*(q*d-u)**2


def gradient(u, d):
    repulsion = W1(u+d)
    field = lorentz * (q*d-u)
    return repulsion + field, repulsion + k_spring*d - q*field


def curvature(u, d):
    return W2(u+d) + k_spring - lorentz*q*q


def minimize_shell(u, start, iterations):
    d = start.copy()
    for _ in range(iterations):
        d -= gradient(u, d)[1] / curvature(u, d)
    return d


h = 1e-4
for u0, d0 in [(0.2, 0.03), (-0.4, 0.05)]:
    gu, gd = gradient(u0, d0)
    assert abs((energy(u0+h, d0)-energy(u0-h, d0))/(2*h) - gu) < 1e-8
    assert abs((energy(u0, d0+h)-energy(u0, d0-h))/(2*h) - gd) < 1e-8
    fd = (gradient(u0, d0+h)[1]-gradient(u0, d0-h)[1])/(2*h)
    assert abs(fd - curvature(u0, d0)) < 1e-7

K0 = float(curvature(0.0, 0.0))
Hud = float(W2(0.0) + lorentz*q)
Huu = float(W2(0.0) - lorentz)
beta0 = -Hud / K0
kappa = Huu - Hud**2 / K0
omega0 = np.sqrt(kappa / mu)
eps_response = 1 + 4*np.pi*q*q/(K0*volume)
alpha_crystal = q*q / (k_spring + W2(0.0))
cm = lorentz * alpha_crystal
assert abs(eps_response - (1+2*cm)/(1-cm)) < 1e-10

# Core averages in the exactly minimized ensemble
ug = np.linspace(-1.4, 1.4, 2801)
dg = minimize_shell(ug, np.zeros_like(ug), 10)
assert np.max(np.abs(gradient(ug, dg)[1])) < 1e-12
Ug = energy(ug, dg)
weight = np.exp(-(Ug-Ug.min()) / kT)
weight /= weight.sum()
Kg = curvature(ug, dg)
beta = -(W2(ug+dg) + lorentz*q) / Kg
force_u = gradient(ug, dg)[0]


def core_mean(values):
    return float(np.sum(weight * values))


u2_min = core_mean(ug**2)
d2_min = core_mean(dg**2)
beta_mean, beta2_mean = core_mean(beta), core_mean(beta**2)

# Clamped-core Boltzmann averages; the hot shell makes the mean shift visible
u_clamp = np.array([0.2])
d_clamp = float(minimize_shell(u_clamp, np.zeros(1), 10)[0])
K_clamp = float(curvature(0.2, d_clamp))
sd = np.sqrt(kT/K_clamp)
delta_grid = np.linspace(-9*sd, 9*sd, 6001)
E = energy(0.2, d_clamp+delta_grid)
p = np.exp(-(E-E.min())/kT)
p /= p.sum()
mean_clamp = np.sum(p*delta_grid)
var_clamp = np.sum(p*(delta_grid-mean_clamp)**2)
W3 = (W2(0.2+d_clamp+h)-W2(0.2+d_clamp-h))/(2*h)
mean_formula = -kT*W3/(2*K_clamp**2)
assert abs(mean_clamp/mean_formula-1) < 0.03
assert abs(var_clamp*K_clamp/kT-1) < 0.01

# Equal-temperature canonical core distribution
uc = ug[::7]
dc = np.linspace(-0.55, 0.55, 601)
E2 = energy(uc[:, None], dc[None, :])
p2 = np.exp(-(E2-E2.min())/kT)
u2_canonical = np.sum(p2*uc[:, None]**2)/p2.sum()
entropic_weight = weight/np.sqrt(Kg)
u2_entropic = np.sum(entropic_weight*ug**2)/entropic_weight.sum()
shift_exact, shift_formula = u2_canonical/u2_min-1, u2_entropic/u2_min-1
assert abs(shift_exact/shift_formula-1) < 0.05


def harmonic_matrices(mass):
    x = mass/M_cl
    transform = np.array([[1, -x], [0, 1]], float)
    hessian = np.array([[Huu, Hud], [Hud, K0]])
    return (transform, transform.T @ hessian @ transform,
            np.array([mu, mass*(1-x)]))


# Normal-mode displacement error, including acceleration of the ion
for mass_u, tolerance in [(0.4, 0.03), (0.04, 0.004)]:
    mass = mass_u*amu
    transform, stiffness, masses = harmonic_matrices(mass)
    values, vectors = eigh(stiffness, np.diag(masses))
    u_mode, d_mode = transform @ vectors[:, 0]
    lag_exact = d_mode/u_mode-beta0
    lag_formula = mass*omega0**2/K0*(mu/M_cl+beta0)
    assert abs(lag_exact/lag_formula-1) < tolerance
    if mass_u == 0.4:
        lag_relative = lag_exact/beta0
        naive_relative = mass*omega0**2/K0


def stationary_covariance(mass, shell_T):
    transform, stiffness, masses = harmonic_matrices(mass)
    root = np.sqrt(masses)
    dynamical = stiffness/np.outer(root, root)/omega0**2
    friction = np.diag([Gam, gam])/omega0
    drift = np.block([[np.zeros((2, 2)), np.eye(2)], [-dynamical, -friction]])
    noise = np.zeros((4, 4))
    noise[2:, 2:] = 2*friction @ np.diag([1.0, shell_T/T])
    covariance = solve_continuous_lyapunov(drift, -noise)[:2, :2]
    covariance *= kT/(omega0**2*np.outer(root, root))
    return transform @ covariance @ transform.T


def error_moments(mass, shell_T):
    C = stationary_covariance(mass, shell_T)
    ud = C[0, 1]-beta0*C[0, 0]
    dd = C[1, 1]-2*beta0*C[0, 1]+beta0**2*C[0, 0]
    return C[0, 0], ud, dd


m_ref = 0.4*amu
for shell_T in (1.0, 100.0):
    u2, ud, dd = error_moments(m_ref, shell_T)
    predicted = m_ref*kB*(T-shell_T)/K0*(1/M_cl+beta0/mu)
    assert abs(ud/predicted-1) < 0.04
ud_equal = error_moments(m_ref, T)[1]
ud_cold = error_moments(m_ref, 1.0)[1]
assert abs(ud_equal/ud_cold) < 1e-5
u2_cold, _, dd_zero = error_moments(m_ref, 0.0)
theta2 = m_ref*beta0**2/mu
cooling_exact = T-kappa*u2_cold/kB
cooling_formula = gam/Gam*theta2*T
assert abs(cooling_exact/cooling_formula-1) < 0.05
leak_zero = Gam/gam*theta2*T
tracking_zero = m_ref**2*T/K0*((1/M_cl+beta0/mu)**2*kappa
                              + gam**2*beta0**2/mu)
assert abs(K0*dd_zero/kB/(leak_zero+tracking_zero)-1) < 0.06

# Nonlinear dual-temperature trajectories for three independent groups
mass_u = np.array([0.4, 1.6, 0.4])
shell_T = np.array([1.0, 1.0, 0.01])
replicas = 1000
mass = np.repeat(mass_u*amu, replicas)
TD = np.repeat(shell_T, replicas)
x = mass/M_cl
mr = mass*(1-x)
rng = np.random.default_rng(31)
Q = rng.normal(size=mass.size)*np.sqrt(kT/kappa)
d = minimize_shell(Q, np.zeros_like(Q), 8)
vQ = rng.normal(size=mass.size)*np.sqrt(kT/mu)
vd = rng.normal(size=mass.size)*np.sqrt(kB*TD/mr)
dt_fs = 0.5
dt = dt_fs*1e-3*ps
cQ, cd = np.exp(-Gam*dt), np.exp(-gam*dt)
nQ = np.sqrt((1-cQ*cQ)*kT/mu)
nd = np.sqrt((1-cd*cd)*kB*TD/mr)
equil_steps, sample_steps = 3000, 9000
sums = np.zeros((4, mass.size))
samples = 0
gu, gd = gradient(Q-x*d, d)
for n in range(equil_steps+sample_steps):
    vQ -= 0.5*dt*gu/mu
    vd -= 0.5*dt*(gd-x*gu)/mr
    Q += 0.5*dt*vQ
    d += 0.5*dt*vd
    random = rng.standard_normal((2, mass.size))
    vQ = cQ*vQ+nQ*random[0]
    vd = cd*vd+nd*random[1]
    Q += 0.5*dt*vQ
    d += 0.5*dt*vd
    u = Q-x*d
    gu, gd = gradient(u, d)
    vQ -= 0.5*dt*gu/mu
    vd -= 0.5*dt*(gd-x*gu)/mr
    if n >= equil_steps and n % 4 == 0:
        exact = minimize_shell(u, d, 2)
        delta = d-exact
        sums[0] += exact**2
        sums[1] += exact*delta
        sums[2] += delta**2
        sums[3] += curvature(u, exact)*delta**2/kB
        samples += 1
data = (sums/samples).reshape(4, 3, replicas)
md = data.mean(axis=2)
se = data.std(axis=2, ddof=1)/np.sqrt(replicas)

# Predictions use minimized-ensemble quadrature, not trajectory averages
g_prime = np.gradient(dg/Kg, ug)
beta_prime = np.gradient(beta, ug)
cross_theory, noise_theory, temp_theory = [], [], []
for j in range(3):
    m, td = mass_u[j]*amu, shell_T[j]
    cross = m*kB*(T-td)*core_mean(g_prime*(1/M_cl+beta/mu))
    leak = Gam/gam*m*beta2_mean/mu*(T-td)
    inertial = (1/M_cl+beta/mu)*force_u
    tracking = m*m/kB*core_mean((inertial**2
        - 2*inertial*beta_prime*kT/mu + 3*(beta_prime*kT/mu)**2)/Kg)
    effective = td+leak+tracking
    cross_theory.append(cross)
    temp_theory.append(effective)
    noise_theory.append(kB*effective*core_mean(1/Kg))
    assert abs(md[0, j]-d2_min) < 4*se[0, j]+0.02*d2_min
    assert abs(md[1, j]-cross) < 4*se[1, j]+(0.03+2*m/M_cl)*cross
    tolerance = 0.15 if td < 0.1 else 0.03
    assert abs(md[3, j]-effective) < 4*se[3, j]+tolerance*effective
cross_theory = np.array(cross_theory)
noise_theory = np.array(noise_theory)

# Sizes of effects outside the model
thermal_u = np.sqrt(u2_min)
shift = np.array([thermal_u/a, 0, 0])
electric_exact = lattice_potential(octa+shift)-lattice_potential(octa)
electric_dipole = 0.5*lorentz*a**3*(thermal_u/a)**2
multipole_error = electric_exact/electric_dipole-1
y = omega0/kT
quantum_factor = 0.5*y/np.tanh(0.5*y)
K_long = k_spring+W2(0.0)+2*lorentz*q*q
dipole_rms = abs(q)*np.sqrt(d2_min)*pm_per_bohr
polarization_rms = (abs(q)*np.sqrt(d2_min)/volume
                    * const.e/bohr**2*100)


def show(label, value, unit='', digits=5):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Na-Cl spacing, rough input', spacing_nm, 'nm')
show('repulsion range, rough input', range_nm, 'nm')
show('Cl polarizability, rough input', alpha_cl_A3, 'angstrom^3')
show('Na polarizability, rough neglected value', alpha_na_A3, 'angstrom^3')
show('shell charge, chosen', q, 'e')
show('Na mass', M_na/amu, 'u')
show('Cl mass', M_cl/amu, 'u')
show('core temperature', T, 'K')
show('core friction', core_rate, '1/ps')
show('shell friction', shell_rate, '1/ps')
show('time step', dt_fs, 'fs')
print(f'trajectory: {replicas} replicas/group, {equil_steps} + {sample_steps} steps')
show('Madelung constant', madelung, digits=8)
show('Lorentz coefficient', lorentz, 'a.u.')
show('shell spring k', k_spring, 'a.u.')
show('shell curvature K at u=0', K0, 'a.u.')
show('minimized core stiffness', kappa, 'a.u.')
show('following slope at u=0', beta0)
show('mean following slope', beta_mean)
show('mean squared following slope', beta2_mean)
show('electronic dielectric constant', eps_response)
show('harmonic transverse frequency', omega0*ps/(2*np.pi), 'THz')
show('shell frequency at 0.4 u', np.sqrt(K0/m_ref)*ps/(2*np.pi), 'THz')
show('rms core displacement', thermal_u*pm_per_bohr, 'pm')
show('rms minimized induced dipole', dipole_rms, 'e pm')
show('rms induced polarization', polarization_rms, 'uC/cm^2')
show('1 K shell dipole noise', abs(q)*np.sqrt(kB/K0)*pm_per_bohr, 'e pm')
show('clamped u for mean test', 0.2*pm_per_bohr, 'pm')
show('clamped minimized dipole', q*d_clamp*pm_per_bohr, 'e pm')
show('300 K clamped mean dipole shift', q*mean_clamp*pm_per_bohr, 'e pm')
show('same shift from formula', q*mean_formula*pm_per_bohr, 'e pm')
show('canonical core-square shift', 100*shift_exact, '%')
show('normal-mode dipole error at 0.4 u', 100*lag_relative, '%')
show('frequency-ratio-only estimate', 100*naive_relative, '%')
show('equal-T/cold static mass bias', ud_equal/ud_cold, digits=2)
show('harmonic core cooling, T_D=0', cooling_exact, 'K')
show('harmonic shell excess, T_D=0', K0*dd_zero/kB, 'K')
for j in range(3):
    print(f'case {j+1}: mass {mass_u[j]:.1f} u, shell set to {shell_T[j]:.2f} K')
    th_cross, th_noise = 200*cross_theory[j]/d2_min, 100*noise_theory[j]/d2_min
    md_cross, md_noise = 200*md[1, j]/md[0, j], 100*md[2, j]/md[0, j]
    print(f'  square bias theory: mass {th_cross:.3f}, noise {th_noise:.3f}, '
          f'sum {th_cross+th_noise:.3f} %')
    print(f'  square bias MD: mass {md_cross:.3f}, noise {md_noise:.3f}, '
          f'sum {md_cross+md_noise:.3f} %')
    print(f'  error temperature: theory {temp_theory[j]:.5f}, '
          f'MD {md[3,j]:.5f} +/- {se[3,j]:.5f} K')
equivalent_T = cross_theory[0]*2/(kB*core_mean(1/Kg))*T/(T-1)
show('0.4 u mass bias as shell temperature', equivalent_T, 'K')
show('quantum/classical harmonic square', quantum_factor)
show('neglected multipoles in electric energy', 100*multipole_error, '%')
show('Na/Cl polarizability ratio', 100*alpha_na_A3/alpha_cl_A3, '%')
show('longitudinal/transverse noise square', K0/K_long)
print('finished without a failed check')
```

Printed output:

```
Na-Cl spacing, rough input: 0.282 nm
repulsion range, rough input: 0.032 nm
Cl polarizability, rough input: 3 angstrom^3
Na polarizability, rough neglected value: 0.15 angstrom^3
shell charge, chosen: -3 e
Na mass: 22.99 u
Cl mass: 35.45 u
core temperature: 300 K
core friction: 5 1/ps
shell friction: 20 1/ps
time step: 0.5 fs
trajectory: 1000 replicas/group, 3000 + 9000 steps
Madelung constant: 1.7475646
Lorentz coefficient: 0.013839 a.u.
shell spring k: 0.44455 a.u.
shell curvature K at u=0: 0.34622 a.u.
minimized core stiffness: 0.011707 a.u.
following slope at u=0: 0.044178
mean following slope: 0.033828
mean squared following slope: 0.0013219
electronic dielectric constant: 2.0793
harmonic transverse frequency: 4.4651 THz
shell frequency at 0.4 u: 143.37 THz
rms core displacement: 13.29 pm
rms minimized induced dipole: 1.4168 e pm
rms induced polarization: 0.50612 uC/cm^2
1 K shell dipole noise: 0.48013 e pm
clamped u for mean test: 10.584 pm
clamped minimized dipole: -1.3326 e pm
300 K clamped mean dipole shift: 0.013273 e pm
same shift from formula: 0.013266 e pm
canonical core-square shift: -0.84366 %
normal-mode dipole error at 0.4 u: 0.9599 %
frequency-ratio-only estimate: 0.096989 %
equal-T/cold static mass bias: 3.5e-13
harmonic core cooling, T_D=0: 0.06921 K
harmonic shell excess, T_D=0: 0.0058313 K
case 1: mass 0.4 u, shell set to 1.00 K
  square bias theory: mass 2.811, noise 11.424, sum 14.235 %
  square bias MD: mass 2.803, noise 11.320, sum 14.124 %
  error temperature: theory 1.00476, MD 0.99803 +/- 0.00444 K
case 2: mass 1.6 u, shell set to 1.00 K
  square bias theory: mass 11.246, noise 11.849, sum 23.095 %
  square bias MD: mass 11.179, noise 11.937, sum 23.116 %
  error temperature: theory 1.04218, MD 1.04552 +/- 0.00498 K
case 3: mass 0.4 u, shell set to 0.01 K
  square bias theory: mass 2.821, noise 0.168, sum 2.989 %
  square bias MD: mass 2.815, noise 0.169, sum 2.985 %
  error temperature: theory 0.01477, MD 0.01486 +/- 0.00006 K
0.4 u mass bias as shell temperature: 0.2481 K
quantum/classical harmonic square: 1.0422
neglected multipoles in electric energy: 0.70953 %
Na/Cl polarizability ratio: 5 %
longitudinal/transverse noise square: 0.48094
finished without a failed check
```
